# Symmetry conditions for odd-parity spin splitting in a p-wave magnet

Consider a chain of magnetic moments that turn by 60° per site, all in one plane, coupled to conduction electrons by an exchange energy of 50 meV. There is no net moment and no spin-orbit coupling. At the wavevector $+1.46\ \mathrm{nm^{-1}}$ the up and down electron states, quantized along the normal to the plane, differ by 14.9 meV; at $-1.46\ \mathrm{nm^{-1}}$ the difference has the same size and the opposite sign. The electrons are polarized along an axis on which no moment has a component. Symmetry explains the axis and the reversal of sign, and second-order perturbation theory the size.

## Model and symmetry operations

Electrons move in a fixed exchange texture,

$$H=H_0+J\,\mathbf m(\mathbf r)\cdot\boldsymbol\sigma, \tag{1}$$

where $H_0$ is periodic, independent of spin and invariant under time reversal. The texture is static, as in mean-field theory. Let $L$ be the lattice of translations that leave both $H_0$ and $\mathbf m$ unchanged. Bloch states have wavevector $\mathbf k$, energy $E(\mathbf k)$ and spin $\mathbf s(\mathbf k)=\langle\boldsymbol\sigma\rangle$.

Without spin-orbit coupling, spin and space may be transformed separately. Let $\mathbf r\to R\mathbf r+\boldsymbol\tau$ be a symmetry of $H_0$, and let an orthogonal matrix $S$ satisfy

$$\mathbf m(R\mathbf r+\boldsymbol\tau)=S\,\mathbf m(\mathbf r). \tag{2}$$

Move a wave function with the spatial operation and turn its spin density by $S$. The exchange energy is the integral of $J\mathbf m$ times the spin density; both vectors are turned by $S$, so it is unchanged. All expectation values of $H$ are then preserved, and the operation is a symmetry.

If $\det S=+1$, the spin operation is a rotation, which is unitary, and $\mathbf k$ goes to $R\mathbf k$. If $\det S=-1$, it is a rotation times $-1$. Reversing every spin requires time reversal $T$, which conjugates the wave function, so $\mathbf k$ goes to $-R\mathbf k$. Both cases are contained in

$$E(\det S\,R\mathbf k)=E(\mathbf k),\qquad \mathbf s(\det S\,R\mathbf k)=S\,\mathbf s(\mathbf k), \tag{3}$$

the second for nondegenerate states.

## The half translation and the plane

Suppose a translation $\mathbf t$ of $H_0$ reverses the texture,

$$\mathbf m(\mathbf r+\mathbf t)=-\mathbf m(\mathbf r). \tag{4}$$

This is (2) with $S=-1$, $R=1$, and (3) gives

$$E(-\mathbf k)=E(\mathbf k),\qquad \mathbf s(-\mathbf k)=-\mathbf s(\mathbf k). \tag{5}$$

Time reversal combined with $\mathbf t$ thus makes the spin odd, whether or not the texture is coplanar. It fixes neither the direction of the spin nor a nonzero splitting.

At momenta where $-\mathbf k$ and $\mathbf k$ are equivalent, (5) needs care. Since $T^2=-1$ and a translation by $2\mathbf t$ multiplies a Bloch state by $e^{-2i\mathbf k\cdot\mathbf t}$,

$$(T\mathbf t)^2=-e^{-2i\mathbf k\cdot\mathbf t}. \tag{6}$$

The exponential is $\pm1$ there, because $2\mathbf t$ belongs to $L$. If $T\mathbf t$ mapped a state to a multiple $c$ of itself, its square would be $|c|^2>0$. Where (6) equals $-1$, as at $\mathbf k=0$, this is impossible and levels are paired. Where it equals $+1$, a level may be single, and (5) then gives it zero spin.

Now let the moments lie in the $xy$ plane. Then $S=\mathrm{diag}(1,1,-1)$ with $R=1$ also satisfies (2). It has determinant $-1$, so

$$\mathbf s(-\mathbf k)=(s_x,\,s_y,\,-s_z)(\mathbf k). \tag{7}$$

Coplanarity alone makes $s_z$ odd but permits even in-plane components. Comparing (7) with (5) gives $s_x=-s_x$ and $s_y=-s_y$: the half translation removes the in-plane spin and leaves the normal as the axis.

The product of the two operations is unitary,

$$(W\psi)(\mathbf r)=\sigma_z\psi(\mathbf r-\mathbf t). \tag{8}$$

It commutes with $H$: conjugation by $\sigma_z$ reverses $\sigma_x$ and $\sigma_y$, and the translation reverses $\mathbf m$. Expand a Bloch state in wavevectors $\mathbf k+\mathbf G$, with $\mathbf G$ in the reciprocal lattice of $L$. Because $2\mathbf t\in L$, each $p_{\mathbf G}=e^{i\mathbf G\cdot\mathbf t}$ is $\pm1$. Apart from the common factor $e^{-i\mathbf k\cdot\mathbf t}$, $W$ has the eigenvalue

$$\eta=p_{\mathbf G}\ \text{for}\ \uparrow,\qquad \eta=-p_{\mathbf G}\ \text{for}\ \downarrow. \tag{9}$$

The sector $\eta=+$ therefore holds up spins at even $\mathbf G$ and down spins at odd $\mathbf G$. The label $\eta$ is a good quantum number, while $\langle\sigma_z\rangle$ is reduced by the mixture. Operation $T\mathbf t$ flips the spin and keeps $p_{\mathbf G}$, so it exchanges the sectors: $E_-(\mathbf k)=E_+(-\mathbf k)$. For bands of equal order within their sectors,

$$\Delta(\mathbf k)\equiv E_+(\mathbf k)-E_-(\mathbf k)=E_+(\mathbf k)-E_+(-\mathbf k), \tag{10}$$

which is odd. In (10) $\mathbf k$ is not to be shifted by an odd $\mathbf G$, since that interchanges the labels.

## The selection rule

Let $A$ be a rotation or reflection within the spin plane, with

$$\mathbf m(R\mathbf r+\boldsymbol\tau)=A\,\mathbf m(\mathbf r). \tag{11}$$

Since $m_z=0$, we may extend it to $S=\mathrm{diag}(A,1)$, which keeps $s_z$ and has $\det S=\det A$. To see that it also keeps $\eta$, apply (11) at $\mathbf r+\mathbf t$:

$$\mathbf m(R\mathbf r+\boldsymbol\tau+R\mathbf t)=A\,\mathbf m(\mathbf r+\mathbf t)=-\mathbf m(R\mathbf r+\boldsymbol\tau). \tag{12}$$

So $R\mathbf t$ reverses the texture as $\mathbf t$ does, and $R\mathbf t-\mathbf t\in L$. The parity $p_{\mathbf G}$ is then unchanged when $\mathbf G$ becomes $\pm R\mathbf G$. Each sector maps to itself, and $\Delta(\det A\,R\mathbf k)=\Delta(\mathbf k)$. For $\det A=-1$ oddness moves the minus sign outside. In both cases

$$\boxed{\Delta(R\mathbf k)=\det(A)\,\Delta(\mathbf k)}. \tag{13}$$

Spin rotations preserve the splitting and spin reflections reverse it, as befits a quantity set by the sense in which the moments turn.

Two kinds of element force $\Delta=0$ everywhere. The first is $R=1$ with $\det A=-1$. Collinear order along $x$ has it, because $A=\mathrm{diag}(1,-1)$ leaves the moments unchanged. Noncollinear order is therefore necessary. The second is $R=-1$ with $\det A=+1$, which makes $\Delta$ even as well as odd. An inversion centre that acts as a spin reflection does no harm; a uniform helix has such centres.

Near $\mathbf k=0$, where a band is smooth and single within its sector, write $\Delta\simeq\mathbf d\cdot\mathbf k$. Then (13) requires $\mathbf d\cdot R\mathbf k=\det(A)\,\mathbf d\cdot\mathbf k$ for all $\mathbf k$, or $R^{-1}\mathbf d=\det(A)\,\mathbf d$. Multiplying by $R$ and by $\det A=\pm1$,

$$R\,\mathbf d=\det(A)\,\mathbf d\quad\text{for every symmetry}. \tag{14}$$

The vectors obeying (14) are selected by averaging over the finite group $\mathcal G$ of symmetries modulo $L$,

$$P=\frac1{|\mathcal G|}\sum_{\mathcal G}\det(A)\,R,\qquad N_p=\operatorname{tr}P. \tag{15}$$

A vector obeying (14) satisfies $P\mathbf d=\mathbf d$. Conversely, multiplying $P$ by one $R'$ only reorders the sum and gives $R'P=\det(A')P$, so every $P\mathbf v$ obeys (14). Thus $P$ is a projector and its trace $N_p$ counts the free components of $\mathbf d$. A p-wave term is allowed if $N_p>0$.

### Two dimensions

For a planar crystal with $\mathbf t$ in the plane, (12) restricts the rotations. A threefold $R$ would give $\mathbf t+R\mathbf t+R^2\mathbf t=0$. Modulo $L$ each term equals $\mathbf t$, so $3\mathbf t\in L$; as $2\mathbf t\in L$, also $\mathbf t\in L$, which contradicts (4). A sixfold rotation is excluded because its square is threefold. A fourfold rotation is possible, but its square has $R=-1$ and $\det A^2=+1$, so $\Delta=0$.

If no element forces zero, there remain the identity, $R=-1$ with $\det A=-1$, and mirrors. The first two leave $\mathbf d$ free. A mirror with $\det A=+1$ puts $\mathbf d$ along its line, and one with $\det A=-1$ puts it perpendicular. Two different mirrors multiply to a rotation, which must be $R=-1$; they are perpendicular, have opposite $\det A$, and select the same $\mathbf d$. Hence in two dimensions the splitting is either forced to vanish or allowed to be p-wave.

Noncollinearity does not suffice. Take a square lattice whose moments point along multiples of 90° and repeat in cells of eight sites, with four free moments and their four reversed partners. Three choices of cell and half translation, with one moment held fixed to remove common rotations, give $3\times4^3=192$ cases; four textures of shorter period occur in two of the choices and are counted twice. Of the 192 cases, 168 are noncollinear, and a search for all operations (11) shows that 54 of the 168 have $\Delta=0$ by symmetry. Diagonalization with nearest and diagonal hoppings 1 and 0.3 and $J=0.5$ gives a nonzero slope for the other 114.

## The size of the splitting

Let $H_0$ have one orbital per site and band energy $\varepsilon(\mathbf k)$. Define $\mathbf m_{\mathbf q}=N^{-1}\sum_{\mathbf r}\mathbf m(\mathbf r)e^{-i\mathbf q\cdot\mathbf r}$ over the $N$ sites of a magnetic cell, and $m^\pm=m_x\pm im_y$. The planar exchange term flips every spin it acts on. It takes $(\uparrow,\mathbf k)$ to $(\downarrow,\mathbf k+\mathbf q)$ with amplitude $Jm^+_{\mathbf q}$, and $(\downarrow,\mathbf k)$ to $(\uparrow,\mathbf k+\mathbf q)$ with amplitude $Jm^-_{\mathbf q}$. Because $\mathbf m$ is real, $|m^-_{\mathbf q}|=|m^+_{-\mathbf q}|$. The difference of the two second-order energy shifts is

$$\Delta(\mathbf k)\simeq J^2\sum_{\mathbf q}\frac{C_{\mathbf q}}{\varepsilon(\mathbf k)-\varepsilon(\mathbf k+\mathbf q)},\qquad C_{\mathbf q}=|m^+_{\mathbf q}|^2-|m^+_{-\mathbf q}|^2. \tag{16}$$

This needs $J$ small against each contributing denominator and fails near the surfaces $\varepsilon(\mathbf k)=\varepsilon(\mathbf k+\mathbf q)$, where one vanishes. They pass through $\mathbf k=-\mathbf q/2$ but need not follow the Bragg plane of $\mathbf q$. With $a=m_{x,\mathbf q}$ and $b=m_{y,\mathbf q}$, we have $|a+ib|^2=|a|^2+|b|^2+2\,\mathrm{Im}(ab^*)$. Changing $\mathbf q$ to $-\mathbf q$ conjugates $a$ and $b$ and reverses the last term. Therefore

$$C_{\mathbf q}=4\,\mathrm{Im}(ab^*)=-2i(\mathbf m_{\mathbf q}\times\mathbf m_{\mathbf q}^*)_z, \tag{17}$$

the vector spin chirality. It vanishes for collinear order.

For six sites with $\mathbf m_{n+3}=-\mathbf m_n$, let the first two turns be $\alpha$ and $\beta$. At $q=\pi/3$ per site, $m^+_{\pm q}=\frac13\sum_{n=0}^{2}e^{i(\phi_n\mp n\pi/3)}$. In the difference of squares each pair $n<n'$ contributes $\frac49\sin(\phi_{n'}-\phi_n)\sin[(n'-n)\pi/3]$, and the last sine is $\sqrt3/2$ for all three pairs. Hence

$$C_{\pi/3}=\frac{2\sqrt3}{9}[\sin\alpha+\sin\beta+\sin(\alpha+\beta)]=\frac{8}{3\sqrt3}\sin\frac{\alpha+\beta}2\cos\frac\alpha2\cos\frac\beta2. \tag{18}$$

The last form uses $\sin\alpha+\sin\beta=2\sin\frac{\alpha+\beta}2\cos\frac{\alpha-\beta}2$ and the double-angle formula. Equal turns of 60° give $C=1$. As a turn approaches 180° the chirality tends to zero, though the order may remain noncollinear.

### When f-wave comes first

Stack triangular layers of 120° order along $z$ and reverse the moments from layer to layer, so that $\mathbf t$ is one layer spacing. The threefold axis has $\det A=+1$, and (14) leaves only $d_z$. Reflection in a layer, with $A=1$, requires $d_z=-d_z$. There is no linear term.

Let $x_1,x_2,x_3$ be the phases of $\mathbf k$ along three in-plane bonds at 120° to one another, so $x_1+x_2+x_3=0$. The order vector $\mathbf Q$ has phase $2\pi/3$ along each bond and $\pi$ between layers. For hoppings $t_1$ in the plane and $t_z$ between layers, and with $x_z$ the phase of $\mathbf k$ from layer to layer, the band is $\varepsilon=-2t_1\sum_i\cos x_i-2t_z\cos x_z$. Then

$$\varepsilon(\mathbf k+\mathbf Q)-\varepsilon(\mathbf k-\mathbf Q)=2\sqrt3\,t_1\sum_i\sin x_i\simeq-\sqrt3\,t_1x_1x_2x_3, \tag{19}$$

because $\sum x_i=0$ implies $\sum x_i^3=3x_1x_2x_3$. Both denominators in (16) tend to $\varepsilon(0)-\varepsilon(\mathbf Q)=-(9t_1+4t_z)$, so

$$\Delta\simeq-\frac{\sqrt3\,J^2t_1\,x_1x_2x_3}{(9t_1+4t_z)^2}. \tag{20}$$

This is cubic, with three nodal planes: an f-wave splitting.

## The helix

For $\mathbf m_n=(\cos qn,\sin qn,0)$ we have $m^+_n=e^{iqn}$. The state $(\uparrow,k)$ couples only to $(\downarrow,k+q)$, and that state only back to it. Here $k$ is the phase per site and $\varepsilon(k)=-2t_h\cos k$. With $D=\varepsilon(k)-\varepsilon(k+q)$, the two-by-two problem gives

$$E_\uparrow(k)=\tfrac12[\varepsilon(k)+\varepsilon(k+q)]+\tfrac12\operatorname{sgn}(D)\sqrt{D^2+4J^2}. \tag{21}$$

The sign selects the mainly-up state, since (21) tends to $\varepsilon(k)$ as $J\to0$. The other spin has $E_\downarrow(k)=E_\uparrow(-k)$.

At $k=0$, $D=-D_0$ with $D_0=2t_h(1-\cos q)$, and $D'=-2t_h\sin q$. The first term of (21) has slope $t_h\sin q$. The second has slope $-DD'/(2\sqrt{D_0^2+4J^2})=-t_h\sin q\,D_0/\sqrt{D_0^2+4J^2}$. Doubling the sum gives

$$\left.\frac{d\Delta}{dk}\right|_0=2t_h\sin q\left[1-\frac{D_0}{\sqrt{D_0^2+4J^2}}\right]\simeq\frac{J^2\sin q}{t_h(1-\cos q)^2}, \tag{22}$$

the last form for $J\ll D_0$.

Take $t_h=200$ meV, $J=50$ meV, $q=60°$ and site spacing 0.9 nm. Then $D_0=200$ meV, the bracket is $1-200/223.6=0.1056$, and the slope is $346.4\times0.1056=36.6$ meV per radian. Multiplied by the spacing it is **0.033 eV nm**, or 0.023 hartree bohr. The weak-exchange form gives 0.039 eV nm, 18% above the full result.

Let the energy of motion along the chain be $-100$ meV at the Fermi level. Then $\cos k=0.25$, $k=75.5°$, and the wavevector is $1.46\ \mathrm{nm^{-1}}$. The partner energies $\varepsilon(k\pm q)$ are $+285.4$ and $-385.4$ meV. Equation (21) gives

$$\begin{aligned}E_\uparrow(k)&=92.7-\tfrac12\sqrt{385.4^2+100^2}=-106.4\ \text{meV},\\ E_\downarrow(k)&=-242.7+\tfrac12\sqrt{285.4^2+100^2}=-91.5\ \text{meV}.\end{aligned} \tag{23}$$

Their difference is **−14.9 meV**. The second-order formula (16) gives $J^2(-1/385.4-1/285.4)=-15.2$ meV, 2% larger in size. The up state has $\langle\sigma_z\rangle=385.4/398.2=0.97$.

The sign is opposite to that of the slope at $k=0$. Between the two points lies the Bragg plane $k=q/2=30°$, where $(\downarrow,k)$ and $(\uparrow,k-q)$ are degenerate before coupling. Beyond it the mainly-down state is the upper of its pair. The difference $E_\uparrow-E_\downarrow$ jumps there by $2J$, and the two numbers belong to different pairs in the sense of (10): the slope (22) to the lowest band of each sector, the states in (23) to the third. The name p-wave describes the parity and the leading term near $k=0$, not a linear law that extends to the Fermi point.

Solving $E_\uparrow=-100$ meV numerically puts the up-spin Fermi points at $+1.483$ and $-1.440\ \mathrm{nm^{-1}}$, with their midpoint at $+0.022\ \mathrm{nm^{-1}}$. The down-spin points are the mirror image.

## The model beside a real metal

The parameters are illustrative, not fitted; they are chosen with a gadolinium helimagnetic metal of the Gd₃Ru₄Al₁₂ family in mind, with ordering near 18 K and use at 5 K. Such a metal has several bands in three dimensions; the one-orbital chain does not predict its splitting, and the error from this is not sized here. The other omissions can be sized at the Fermi point. For the values assumed here, lifetime broadening is the largest: with $\hbar v=0.349$ eV nm and an assumed mean free path of 50 nm, $\hbar v/\ell=7.0$ meV, and it equals the splitting at 23 nm. A path of 50 nm needs a clean sample: in a free-electron metal with Fermi wavevector $5\ \mathrm{nm^{-1}}$ it corresponds to about 10 μΩ cm, while 50 μΩ cm gives about 10 nm and a broadening of 35 meV, larger than the splitting. Thermal energy is 0.43 meV. A mean-field moment for spin 7/2 is 0.97 of saturation and lowers the splitting to 14.0 meV. A helix phase larger by 1% removes the three-site half translation, but (21) holds for any $q$ and gives 14.8 meV.

Canting all moments by 1° to the same side of the plane breaks both (4) and coplanarity, and adds an even splitting of 1.7 meV. Spin-orbit coupling acts differently. A trial term $\lambda\sin k\,\sigma_x$ with $\lambda=2$ meV, possible where the crystal itself lacks inversion symmetry, as at an interface, changes the splitting to 15.4 meV and tilts the spin by 14° from the normal. The term is invariant under $T\mathbf t$, so (5) survives while the fixed axis does not. The value of $\lambda$ is a scale for comparison, not a property of the compound; a value of 5 or 10 meV would tilt the spin further.

Numbers in the example were calculated in double precision.
